**Constant inflow and pressure feedback in a reactive-sputtering model**

The program tests when a steady sputtering state is stable, using \(p\) for the N\(_2\) partial pressure, \(Q(p)\) for the steady inflow, and \(\theta_t,\theta_c\) for the nitrided fractions of target and film. For 492 random reactors away from the folds, it asserts that the eigenvalues at constant inflow indicate stability precisely when \(dQ/dp>0\), and that the surfaces are linearly stable when \(p\) is held. Of these cases, 160 have negative slope and 332 positive slope. In the worked Ti/N\(_2\) example the slope is \(-127\) L/s in pumping-speed units, and the constant-inflow growth rate is 1.34 s\(^{-1}\). Nonlinear runs from 0.060 mTorr leave for 0.010 or 0.209 mTorr at constant inflow. With the pressure held, four extreme starting coverages all reach the same steady state. The program also asserts that the threshold gain of an instantaneous proportional controller for local stability at this set point equals \(-dQ/dp\). For a first-order lag, which is not a pure dead time, it finds a critical time constant of 0.83 s at a gain of 500 L/s.

## Numerical check

```python
"""Reactive sputtering: constant inflow versus ideal partial-pressure feedback.

Result under test: with Q(p) the inflow needed for a steady state at reactive
partial pressure p, constant inflow is stable if and only if dQ/dp > 0, while
holding p makes every steady state stable, also where dQ/dp < 0.
Symbols: theta_t, theta_c = compound fractions of target and film surface;
p = N2 partial pressure (Pa); inflow = N2 molecules per second.
Gains and slopes multiplied by kT are pumping speeds (printed in L/s).
All reactor parameters are rough typical values for a small Ti/N2 magnetron.
"""
from dataclasses import dataclass, replace
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

MTORR = const.torr * 1e-3
SCCM = const.atm * 1e-6 / (const.k * 273.15) / 60.0
LITRE = 1e-3
MASS_N2 = 28.014 * const.atomic_mass
MASS_AR = 39.948 * const.atomic_mass


@dataclass
class Reactor:
    current: float = 2.0            # A, taken as ion current
    target_area: float = 0.01       # m2
    film_area: float = 0.2          # m2
    metal_yield: float = 0.5        # Ti atoms per ion from metal
    compound_yield: float = 0.1     # TiN units per ion from compound
    stick_target: float = 0.5
    stick_film: float = 0.5
    pump_speed: float = 0.1         # m3/s
    volume: float = 0.05            # m3
    temperature: float = 300.0      # K
    sites_target: float = 1e19      # per m2
    sites_film: float = 1e19        # per m2

    @property
    def kt(self):
        return const.k * self.temperature

    @property
    def ion_flux(self):
        return self.current / const.e / self.target_area

    def gas_flux(self, p):
        return p / np.sqrt(2 * np.pi * MASS_N2 * self.kt)


def removal(r, tt, tc, p):
    """N2 molecules per second removed by pump, target and film."""
    f = r.gas_flux(p)
    return (r.pump_speed * p / r.kt
            + r.stick_target * f * r.target_area * (1 - tt)
            + r.stick_film * f * r.film_area * (1 - tc))


def rates(r, tt, tc, p, inflow):
    f, ions = r.gas_flux(p), r.ion_flux
    ratio = r.target_area / r.film_area
    dtt = (2 * r.stick_target * f * (1 - tt)
           - ions * r.compound_yield * tt) / r.sites_target
    dtc = ((ratio * ions * r.compound_yield * tt
            + 2 * r.stick_film * f) * (1 - tc)
           - ratio * ions * r.metal_yield * (1 - tt) * tc) / r.sites_film
    dp = (inflow - removal(r, tt, tc, p)) * r.kt / r.volume
    return np.array([dtt, dtc, dp])


def steady(r, p):
    """Derived steady coverages at pressure p."""
    f, ions = r.gas_flux(p), r.ion_flux
    ratio = r.target_area / r.film_area
    gain_t = 2 * r.stick_target * f
    tt = gain_t / (gain_t + ions * r.compound_yield)
    gain_c = ratio * ions * r.compound_yield * tt + 2 * r.stick_film * f
    tc = gain_c / (gain_c + ratio * ions * r.metal_yield * (1 - tt))
    return tt, tc


def inflow_needed(r, p):
    """Derived closed form of the steady inflow."""
    tt, tc = steady(r, p)
    metal = r.metal_yield - (r.metal_yield - r.compound_yield) * tt
    return r.pump_speed * p / r.kt + r.current / (2 * const.e) * tc * metal


def derivative(func, p, h=1e-4):
    return (func(p * (1 + h)) - func(p * (1 - h))) / (2 * h * p)


def slope(r, p):
    return derivative(lambda x: inflow_needed(r, x), p)


def numeric_jacobian(func, y0, h=1e-3):
    cols = []
    for i in range(len(y0)):
        step = np.zeros(len(y0))
        step[i] = h
        cols.append((func(y0 + step) - func(y0 - step)) / (2 * h))
    return np.array(cols).T


def loop_jacobian(r, p0, gain=0.0, lag=None):
    """Pressure is scaled by p0; gain is in molecules/s/Pa."""
    tt, tc = steady(r, p0)
    q0 = inflow_needed(r, p0)

    def func(y):
        command = q0 - gain * p0 * (y[2] - 1)
        q = command if lag is None else y[3] * q0
        d = rates(r, y[0], y[1], y[2] * p0, q)
        d[2] /= p0
        if lag is None:
            return d
        return np.append(d, (command / q0 - y[3]) / lag)

    y0 = [tt, tc, 1.0] + ([] if lag is None else [1.0])
    return numeric_jacobian(func, np.array(y0))


def top_rate(matrix):
    return np.linalg.eigvals(matrix).real.max()


def surface_decay(r, p):
    """Derived surface relaxation rates at held pressure."""
    tt, _ = steady(r, p)
    f, ions = r.gas_flux(p), r.ion_flux
    ratio = r.target_area / r.film_area
    a_t = (2 * r.stick_target * f + ions * r.compound_yield) / r.sites_target
    a_c = (ratio * ions * (r.compound_yield * tt + r.metal_yield * (1 - tt))
           + 2 * r.stick_film * f) / r.sites_film
    return a_t, a_c


def folds(r):
    grid = np.geomspace(1e-4, 1.0, 2000)
    s = slope(r, grid)
    idx = np.where(s[:-1] * s[1:] < 0)[0]
    return [brentq(lambda x: slope(r, x), grid[i], grid[i + 1]) for i in idx]


# ---------- stability criterion on random reactors ----------
rng = np.random.default_rng(7)


def log_uniform(low, high):
    return float(np.exp(rng.uniform(np.log(low), np.log(high))))


n_negative = n_positive = 0
for _ in range(500):
    ym = log_uniform(0.3, 2.0)
    rr = Reactor(current=log_uniform(0.5, 5), film_area=log_uniform(0.05, 0.5),
                 metal_yield=ym, compound_yield=ym * log_uniform(0.02, 0.5),
                 stick_target=log_uniform(0.1, 1), stick_film=log_uniform(0.1, 1),
                 pump_speed=log_uniform(0.01, 0.3), volume=log_uniform(0.01, 0.5),
                 sites_target=log_uniform(1e18, 1e21),
                 sites_film=log_uniform(1e18, 1e21))
    p_half = (rr.ion_flux * rr.compound_yield
              / (2 * rr.stick_target * rr.gas_flux(1.0)))
    p = p_half * log_uniform(0.1, 10)
    tt, tc = steady(rr, p)
    q = inflow_needed(rr, p)
    # closed-form steady state against the original balances
    assert abs(removal(rr, tt, tc, p) / q - 1) < 1e-9
    a_t, a_c = surface_decay(rr, p)
    residual = rates(rr, tt, tc, p, q)
    assert abs(residual[0]) < 1e-9 * a_t and abs(residual[1]) < 1e-9 * a_c
    s = slope(rr, p)
    if abs(s * p / q) < 1e-2:
        continue                      # too close to a fold to classify
    jac = loop_jacobian(rr, p)
    assert (top_rate(jac) < 0) == (s > 0)
    predicted = a_t * a_c * rr.kt / rr.volume * s
    assert abs(np.linalg.det(-jac) / predicted - 1) < 1e-4
    assert top_rate(jac[:2, :2]) < 0  # pressure held
    n_negative += s < 0
    n_positive += s > 0
    # no negative slope when compound sputters at least as fast as metal
    fast = replace(rr, compound_yield=ym * log_uniform(1, 3))
    assert slope(fast, p) > 0
assert n_negative > 30 and n_positive > 30

# ---------- worked example ----------
r = Reactor()
p0 = 0.060 * MTORR
tt0, tc0 = steady(r, p0)
q0 = inflow_needed(r, p0)
s0 = slope(r, p0)
fold_p = folds(r)
assert len(fold_p) == 2 and fold_p[0] < p0 < fold_p[1] and s0 < 0
fold_q = [inflow_needed(r, x) for x in fold_p]
p_low = brentq(lambda x: inflow_needed(r, x) - q0, 1e-6, fold_p[0])
p_high = brentq(lambda x: inflow_needed(r, x) - q0, fold_p[1], 1.0)

to_speed = r.kt / LITRE
jac0 = loop_jacobian(r, p0)
growth = top_rate(jac0)
direct = -jac0[2, 2] * r.volume / r.kt
returned = (jac0[2, :2] @ np.linalg.solve(-jac0[:2, :2], jac0[:2, 2])
            * r.volume / r.kt)
assert abs(direct / (q0 / p0) - 1) < 1e-8
assert abs((direct - returned) / s0 - 1) < 1e-5

dtt = derivative(lambda x: steady(r, x)[0], p0)
dtc = derivative(lambda x: steady(r, x)[1], p0)
half_rate = r.current / (2 * const.e)
delta_yield = r.metal_yield - r.compound_yield
enrich = half_rate * dtc * (r.metal_yield - delta_yield * tt0)
output_loss = -half_rate * tc0 * delta_yield * dtt
assert abs((r.pump_speed / r.kt + enrich + output_loss) / s0 - 1) < 1e-5

# constant inflow: nonlinear departure to either side
end_p = []
for kick in (0.99, 1.01):
    def free(t, y):
        d = rates(r, y[0], y[1], y[2] * p0, q0)
        d[2] /= p0
        return d
    sol = solve_ivp(free, (0, 200), [tt0, tc0, kick], method="LSODA",
                    rtol=1e-8, atol=1e-10)
    assert sol.success
    end_p.append(sol.y[2, -1] * p0)
assert abs(end_p[0] / p_low - 1) < 1e-4
assert abs(end_p[1] / p_high - 1) < 1e-4

# pressure held: same surface state from extreme starting coverages
demand_min, demand_max, worst_end = np.inf, 0.0, 0.0
for start in ((0, 0), (1, 0), (0, 1), (1, 1)):
    sol = solve_ivp(lambda t, y: rates(r, y[0], y[1], p0, 0.0)[:2], (0, 3),
                    start, method="LSODA", rtol=1e-9, atol=1e-11)
    assert sol.success
    demand = removal(r, sol.y[0], sol.y[1], p0)
    demand_min = min(demand_min, demand.min())
    demand_max = max(demand_max, demand.max())
    worst_end = max(worst_end, abs(sol.y[0, -1] - tt0),
                    abs(sol.y[1, -1] - tc0), abs(demand[-1] / q0 - 1))
assert worst_end < 1e-6 and demand_min > 0

# finite gain: stability threshold found from eigenvalues
gain_crit = brentq(lambda g: top_rate(loop_jacobian(r, p0, g / to_speed)),
                   0.0, 2000.0)
assert abs(gain_crit / (-s0 * to_speed) - 1) < 1e-4
branch = np.linspace(fold_p[0], fold_p[1], 2000)
gain_branch = -slope(r, branch).min() * to_speed
a_t, a_c = surface_decay(r, p0)
stiff = np.sort(np.linalg.eigvals(loop_jacobian(r, p0, 1e7 / to_speed)).real)
assert np.allclose(stiff[1:], np.sort([-a_t, -a_c]), rtol=1e-3)

# lag between pressure error and inflow
gain_speed = 500.0
gain = gain_speed / to_speed


def lag_rate(lag):
    return top_rate(loop_jacobian(r, p0, gain, lag))


lags = np.geomspace(1e-3, 20, 150)
values = np.array([lag_rate(x) for x in lags])
assert values[0] < 0 and values[-1] > 0
first = int(np.argmax(values > 0))
lag_crit = brentq(lag_rate, lags[first - 1], lags[first])
late_swing = []
for factor in (0.5, 2.0):
    lag = factor * lag_crit

    def lagged(t, y):
        d = rates(r, y[0], y[1], y[2] * p0, max(y[3], 0.0) * q0)
        command = 1 - gain * p0 * (y[2] - 1) / q0
        return [d[0], d[1], d[2] / p0, (command - y[3]) / lag]

    sol = solve_ivp(lagged, (0, 100), [tt0, tc0, 1.01, 1.0], method="LSODA",
                    rtol=1e-8, atol=1e-10, t_eval=np.linspace(80, 100, 2001))
    assert sol.success
    late_swing.append(np.abs(sol.y[2] - 1).max())
assert late_swing[0] < 1e-4 and late_swing[1] > 0.05

# sizes of neglected effects
p_argon = 4.0 * MTORR
ion_ratio = (r.ion_flux * p0 / p_argon) / (r.stick_target * r.gas_flux(p0))
with_ions = replace(r, stick_target=r.stick_target * (1 + ion_ratio))
hot = replace(r, temperature=450.0)
variants = []
for other in (with_ions, hot):
    pf = folds(other)
    assert len(pf) == 2 and slope(other, p0) < 0
    variants.append([inflow_needed(other, x) / SCCM for x in pf])
diameter = 0.37e-9                   # rough N2-Ar collision diameter, m
path = 1 / (p_argon / r.kt * np.pi * diameter**2
            * np.sqrt(1 + MASS_N2 / MASS_AR))
diffusion = path * np.sqrt(8 * r.kt / (np.pi * MASS_N2)) / 3
mixing = r.volume ** (2 / 3) / (np.pi**2 * diffusion)

print(f"Ion current {r.current:.1f} A; target area {r.target_area*1e4:.0f} cm2")
print(f"Ion current density: {r.current/r.target_area/10:.0f} mA/cm2")
print(f"Collecting area: {r.film_area*1e4:.0f} cm2")
print(f"Yields per ion: metal {r.metal_yield}, compound {r.compound_yield}")
print(f"Sticking: target {r.stick_target}, film {r.stick_film}")
print(f"Pump {r.pump_speed/LITRE:.0f} L/s; volume {r.volume/LITRE:.0f} L")
print(f"Gas temperature: {r.temperature:.0f} K")
print(f"Surface sites: {r.sites_target*1e-4:.1e} per cm2")
print(f"One sccm: {SCCM:.4e} molecules/s")
print(f"Ion flux: {r.ion_flux*1e-4:.4e} per cm2 s")
print(f"N2 flux at set point: {r.gas_flux(p0)*1e-4:.4e} per cm2 s")
print(f"Set point: {p0/MTORR:.4f} mTorr = {p0*1e3:.3f} mPa")
print(f"Upper-flow fold: {fold_p[0]/MTORR:.4f} mTorr, {fold_q[0]/SCCM:.3f} sccm")
print(f"Lower-flow fold: {fold_p[1]/MTORR:.4f} mTorr, {fold_q[1]/SCCM:.3f} sccm")
print(f"Steady inflow at set point: {q0/SCCM:.4f} sccm")
for name, p in (("metallic", p_low), ("transition", p0), ("poisoned", p_high)):
    a, b = steady(r, p)
    metal = r.metal_yield - (r.metal_yield - r.compound_yield) * a
    print(f"State {name}: p {p/MTORR:.4f} mTorr, theta_t {a:.4f}, "
          f"theta_c=N/Ti {b:.4f}")
    print(f"  Ti per ion {metal:.4f}, top rate "
          f"{top_rate(loop_jacobian(r, p)):.3f} 1/s")
print(f"Slope dQ/dp: {s0*MTORR/SCCM:.3f} sccm/mTorr = {s0*to_speed:.2f} L/s")
print(f"  pumping part: {r.pump_speed/LITRE:.2f} L/s")
print(f"  film enrichment part: {enrich*to_speed:.2f} L/s")
print(f"  metal output part: {output_loss*to_speed:.2f} L/s")
print(f"Direct removal D=Q/p: {direct*to_speed:.2f} L/s")
print(f"Removal lost by surface response H(0): {returned*to_speed:.2f} L/s")
print(f"Constant-inflow growth rate: {growth:.3f} 1/s; time {1/growth:.3f} s")
print(f"End after -1 % pressure kick: {end_p[0]/MTORR:.4f} mTorr")
print(f"End after +1 % pressure kick: {end_p[1]/MTORR:.4f} mTorr")
print(f"Held-pressure decay: target {a_t:.2f} 1/s, film {a_c:.2f} 1/s")
print(f"Held-pressure inflow range, four starts: {demand_min/SCCM:.3f} to "
      f"{demand_max/SCCM:.3f} sccm")
print(f"Largest final error, four starts, 3 s: {worst_end:.1e}")
print(f"Threshold gain at set point: {gain_crit:.2f} L/s")
print(f"Threshold gain for whole branch: {gain_branch:.2f} L/s")
print(f"Lag test gain: {gain_speed:.0f} L/s; critical lag {lag_crit:.3f} s")
print(f"Late pressure swing at half critical lag: {late_swing[0]:.1e}")
print(f"Late pressure swing at twice critical lag: {late_swing[1]:.3f}")
print(f"Argon pressure: {p_argon/MTORR:.1f} mTorr; N2/Ar {p0/p_argon:.4f}")
print(f"N2 ion / chemisorption supply per area of bare metal: {ion_ratio:.3f}")
print(f"Fold flows with N2 ions on bare metal: {variants[0][0]:.3f}, {variants[0][1]:.3f} sccm")
print(f"Fold flows at {hot.temperature:.0f} K: {variants[1][0]:.3f}, "
      f"{variants[1][1]:.3f} sccm")
print(f"Rough gas mixing time: {mixing*1e3:.1f} ms; mean free path {path*100:.2f} cm")
print(f"Random reactors: {n_negative} negative, {n_positive} positive slope")
print("all tests passed")
```

Printed output:

```
Ion current 2.0 A; target area 100 cm2
Ion current density: 20 mA/cm2
Collecting area: 2000 cm2
Yields per ion: metal 0.5, compound 0.1
Sticking: target 0.5, film 0.5
Pump 100 L/s; volume 50 L
Gas temperature: 300 K
Surface sites: 1.0e+15 per cm2
One sccm: 4.4780e+17 molecules/s
Ion flux: 1.2483e+17 per cm2 s
N2 flux at set point: 2.2991e+16 per cm2 s
Set point: 0.0600 mTorr = 7.999 mPa
Upper-flow fold: 0.0222 mTorr, 4.046 sccm
Lower-flow fold: 0.1197 mTorr, 3.410 sccm
Steady inflow at set point: 3.6366 sccm
State metallic: p 0.0103 mTorr, theta_t 0.2396, theta_c=N/Ti 0.6325
  Ti per ion 0.4041, top rate -1.684 1/s
State transition: p 0.0600 mTorr, theta_t 0.6481, theta_c=N/Ti 0.9552
  Ti per ion 0.2408, top rate 1.343 1/s
State poisoned: p 0.2089 mTorr, theta_t 0.8651, theta_c=N/Ti 0.9948
  Ti per ion 0.1540, top rate -1.104 1/s
Slope dQ/dp: -9.133 sccm/mTorr = -127.06 L/s
  pumping part: 100.00 L/s
  film enrichment part: 54.54 L/s
  metal output part: -281.60 L/s
Direct removal D=Q/p: 843.19 L/s
Removal lost by surface response H(0): 970.25 L/s
Constant-inflow growth rate: 1.343 1/s; time 0.744 s
End after -1 % pressure kick: 0.0103 mTorr
End after +1 % pressure kick: 0.2089 mTorr
Held-pressure decay: target 35.47 1/s, film 24.49 1/s
Held-pressure inflow range, four starts: 0.431 to 54.340 sccm
Largest final error, four starts, 3 s: 1.5e-13
Threshold gain at set point: 127.06 L/s
Threshold gain for whole branch: 184.31 L/s
Lag test gain: 500 L/s; critical lag 0.829 s
Late pressure swing at half critical lag: 1.1e-15
Late pressure swing at twice critical lag: 1.408
Argon pressure: 4.0 mTorr; N2/Ar 0.0150
N2 ion / chemisorption supply per area of bare metal: 0.163
Fold flows with N2 ions on bare metal: 3.923, 3.279 sccm
Fold flows at 450 K: 4.017, 3.241 sccm
Rough gas mixing time: 6.3 ms; mean free path 1.38 cm
Random reactors: 160 negative, 332 positive slope
all tests passed
```
